# Charge gap of the half-filled Hubbard chain from the Lieb-Wu equations: test program

```python
"""
Charge gap of the infinite half-filled Hubbard chain.

Result under test (hopping t, on-site repulsion U, zero temperature):
    gap = (16 t^2/U) * integral_1^inf sqrt(x^2-1)/sinh(2 pi t x/U) dx
It is about 1.29 t at U = 4t and positive for every U > 0.
The gap is the limit of E(L+1) + E(L-1) - 2 E(L) for a ring of L sites.
Exact diagonalization of small rings tests the Lieb-Wu equations. Their
numerical solution for rings of up to 256 sites tests the large-ring limit
that leads from them to the integral, not the equations themselves.
Energies are in units of t, except kT and names with eV, which are in eV.
Symbols: k = charge momenta, lam = spin rapidities, u = U/4.
"""
import itertools
import numpy as np
from scipy import sparse, constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import j1, k1


# ---------- formulas under test ----------
def hole_cost_bessel(k, U):
    """Energy E(with hole) - E(without) per charge hole at momentum k."""
    def f(w):
        return j1(w) * np.cos(w * np.sin(k)) / (w * (1 + np.exp(U * w / 2)))
    return 2 * np.cos(k) + 4 * quad(f, 0, 80 / U, limit=500)[0]


def hole_cost_sinh(s, U):
    """Hole cost plus U/2 for cos k <= 0, s = sin k; x = cosh q."""
    a = 2 * np.pi / U

    def f(q):
        x = np.cosh(q)
        return np.sinh(q)**2 * (1 / np.sinh(a * (x - s))
                                + 1 / np.sinh(a * (x + s)))
    top = np.arccosh(1 + 60 / a)
    return 4 / U * quad(f, 0, top, epsabs=0, epsrel=1e-10, limit=500)[0]


def gap_integral(U):
    return 2 * hole_cost_sinh(0.0, U)


def gap_terms(U, count):
    m = 2 * np.arange(count) + 1
    return 16 / np.pi * k1(m * 2 * np.pi / U) / m


def weak_bound(U):
    return 8 / np.pi * np.sqrt(U) * np.exp(-2 * np.pi / U)


# ---------- exact diagonalization ----------
def spin_sector(sites, number, bonds):
    states = [sum(1 << i for i in c)
              for c in itertools.combinations(range(sites), number)]
    index = {s: n for n, s in enumerate(states)}
    rows, cols, vals = [], [], []
    for n, s in enumerate(states):
        for i, j, hop in bonds:
            for a, b in ((i, j), (j, i)):
                if (s >> b) & 1 and not (s >> a) & 1:
                    lo, hi = min(a, b), max(a, b)
                    between = sum((s >> q) & 1 for q in range(lo + 1, hi))
                    rows.append(index[s ^ (1 << a) ^ (1 << b)])
                    cols.append(n)
                    vals.append(-hop * (-1)**between)
    size = len(states)
    kinetic = sparse.csr_matrix((vals, (rows, cols)), shape=(size, size))
    occ = np.array([[(s >> i) & 1 for i in range(sites)] for s in states],
                   dtype=float)
    return kinetic, occ


def ground_energy(sites, bonds, up, down, U, V=0.0):
    """Ground energy with U(n_up-1/2)(n_dn-1/2) and V(n_i-1)(n_j-1)."""
    tu, nu = spin_sector(sites, up, bonds)
    td, nd = spin_sector(sites, down, bonds)
    diag = U * ((nu - 0.5) @ (nd - 0.5).T)
    if V:
        for i, j, _ in bonds:
            qi = nu[:, None, i] + nd[None, :, i] - 1
            qj = nu[:, None, j] + nd[None, :, j] - 1
            diag = diag + V * qi * qj
    H = (sparse.kron(tu, sparse.identity(td.shape[0]))
         + sparse.kron(sparse.identity(tu.shape[0]), td)
         + sparse.diags(diag.ravel())).tocsr()
    start = np.random.default_rng(1).normal(size=H.shape[0])
    return eigsh(H, k=1, which='SA', v0=start,
                 return_eigenvectors=False)[0]


def ring(L):
    return [(i, (i + 1) % L, 1.0) for i in range(L)]


# ---------- numerical solution of the Lieb-Wu equations ----------
def centred(n):
    return np.arange(n) - (n - 1) / 2


def lieb_wu(L, I, J, U):
    """Return energy, k and lam for quantum numbers I (charge), J (spin)."""
    u, N, M = U / 4, len(I), len(J)
    # starting values from the large-ring distribution
    reach = 1 + 2 * u / np.pi * (np.log(N) + 5)
    grid = np.linspace(-reach, reach, 4001)
    kk = 2 * np.pi * (np.arange(100) + 0.5) / 100
    arg = np.pi * (grid[:, None] - np.sin(kk)[None, :]) / (2 * u)
    count = np.mean(2 * np.arctan(np.tanh(arg / 2)), axis=1) / (2 * np.pi)
    lam = np.interp(J / N, count, grid)
    kg = np.linspace(-3.4, 3.4, 2001)
    phase = 2 * np.arctan((np.sin(kg)[:, None] - lam[None, :]) / u)
    k = np.interp(I, (kg * L + phase.sum(axis=1)) / (2 * np.pi), kg)

    def residual(v):
        d = (np.sin(v[:N])[:, None] - v[None, N:]) / u
        e = (v[N:, None] - v[None, N:]) / (2 * u)
        th = 2 * np.arctan(d)
        fk = v[:N] * L - 2 * np.pi * I + th.sum(axis=1)
        fl = (-th.sum(axis=0) - 2 * np.pi * J
              - 2 * np.arctan(e).sum(axis=1))
        return np.concatenate([fk, fl]), d, e

    v = np.concatenate([k, lam])
    F, d, e = residual(v)
    for _ in range(80):
        if np.max(np.abs(F)) < 1e-9:
            break
        A = 2 / u / (1 + d**2)
        B = 1 / u / (1 + e**2)
        c = np.cos(v[:N])
        jac = np.zeros((N + M, N + M))
        jac[:N, :N] = np.diag(L + c * A.sum(axis=1))
        jac[:N, N:] = -A
        jac[N:, :N] = -(A * c[:, None]).T
        jac[N:, N:] = np.diag(A.sum(axis=0) - B.sum(axis=1)) + B
        step = np.linalg.solve(jac, -F)
        scale = 1.0
        while True:
            trial = residual(v + scale * step)
            if np.linalg.norm(trial[0]) < np.linalg.norm(F) or scale < 1e-4:
                break
            scale /= 2
        v = v + scale * step
        F, d, e = trial
    assert np.max(np.abs(F)) < 1e-8, "Lieb-Wu solution not converged"
    return -2 * np.sum(np.cos(v[:N])), v[:N], v[N:]


def pair_energies(L, U):
    """L divisible by 4: energies with L and with L-2 electrons."""
    full = lieb_wu(L, centred(L) + 0.5, centred(L // 2), U)[0]
    less = lieb_wu(L, centred(L - 2), centred(L // 2 - 1), U)[0]
    return full, less


def single_energies(L, U):
    """L = 4n+2: energies with L and with L-1 electrons."""
    full = lieb_wu(L, centred(L), centred(L // 2), U)[0]
    less = lieb_wu(L, centred(L - 1), centred(L // 2 - 1) + 0.5, U)[0]
    return full, less


def symmetric_zero(E, N, L, U):
    """Convert from U n_up n_dn to U (n_up-1/2)(n_dn-1/2)."""
    return E - U * N / 2 + U * L / 4


U0 = 4.0

# Lieb-Wu energies against exact diagonalization
ba8 = pair_energies(8, U0)
ed8 = [ground_energy(8, ring(8), n, n, U0) for n in (4, 3)]
ba6 = single_energies(6, U0)
ed6 = [ground_energy(6, ring(6), 3, n, U0) for n in (3, 2)]
for E, N, L, ref in ((ba8[0], 8, 8, ed8[0]), (ba8[1], 6, 8, ed8[1]),
                     (ba6[0], 6, 6, ed6[0]), (ba6[1], 5, 6, ed6[1])):
    assert abs(symmetric_zero(E, N, L, U0) - ref) < 1e-7, (N, L, E, ref)
# particle-hole symmetry: one electron more or less costs the same
assert abs(ground_energy(6, ring(6), 3, 4, U0) - ed6[1]) < 1e-8

# equality of the Bessel, hyperbolic and K1 forms
for U in (1.0, 2.0, 4.0, 8.0):
    assert abs(2 * hole_cost_bessel(np.pi, U) + U - gap_integral(U)) < 1e-7
    assert abs(gap_terms(U, 60).sum() / gap_integral(U) - 1) < 1e-8
    for k in (1.9, 2.5):
        assert abs(hole_cost_bessel(k, U) + U / 2
                   - hole_cost_sinh(np.sin(k), U)) < 1e-7
    costs = [hole_cost_bessel(k, U) for k in np.linspace(0, np.pi, 41)]
    assert np.argmin(costs) == 40

# extrapolated finite rings against the integral
pair_gap = {}
for U in (4.0, 2.0):
    for L in (64, 128, 256):
        full, less = pair_energies(L, U)
        pair_gap[U, L] = U + less - full
pair_limit = {U: (4 * pair_gap[U, 256] - pair_gap[U, 128]) / 3
              for U in (4.0, 2.0)}
assert abs(pair_limit[4.0] - gap_integral(4.0)) < 2e-3
# at U = 2 the long charge length leaves a larger size error
assert abs(pair_limit[2.0] - gap_integral(2.0)) < 5e-3
single_gap = {}
for L in (126, 254):
    full, less = single_energies(L, U0)
    single_gap[L] = U0 + 2 * (less - full)
# leading size error is 1/L, with slowly varying logarithms
single_limit = ((254 * single_gap[254] - 126 * single_gap[126])
                / (254 - 126))
assert abs(single_limit - gap_integral(U0)) < 1e-2

# cost of two holes placed away from k = pi
L = 256
slots = centred(L)
I_hole = 90.5
E_holes, _, lam_h = lieb_wu(L, slots[np.abs(slots) != I_hole],
                            centred(L // 2 - 1), U0)
k_hole = brentq(lambda k: k * L - 2 * np.pi * I_hole + np.sum(
    2 * np.arctan((np.sin(k) - lam_h) / (U0 / 4))), 0, np.pi)
cost_ring = (E_holes - pair_energies(L, U0)[0]) / 2
cost_formula = hole_cost_bessel(k_hole, U0)
assert abs(cost_ring - cost_formula) < 1e-2

# positivity, growth with U, lower bound and its weak-repulsion limit
U_scan = np.array([0.3, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 8.0])
gaps = np.array([gap_integral(U) for U in U_scan])
assert np.all(gaps > 0) and np.all(np.diff(gaps) > 0)
ratios = gaps / weak_bound(U_scan)
assert np.all(ratios > 1) and np.all(np.diff(ratios[:7]) > 0)
assert ratios[0] - 1 < 0.03
assert abs(gap_integral(U0) - 1.29) < 0.005

# Landau-Zener transition probability exp(-pi m^2/rate), by integration
mass, rate, T = 0.5, 1.0, 40.0


def two_level(time, c):
    return [-1j * (rate * time * c[0] + mass * c[1]),
            -1j * (mass * c[0] - rate * time * c[1])]


end = solve_ivp(two_level, (-T, T), np.array([1, 0], dtype=complex),
                method='DOP853', rtol=1e-7, atol=1e-9).y[:, -1]
lz_numeric = abs(end[0])**2
lz_formula = np.exp(-np.pi * mass**2 / rate)
# the finite time window leaves an oscillation of order mass/(rate*T)
assert abs(lz_numeric - lz_formula) < 0.03

# ---------- worked example and neglected effects ----------
t_eV, spacing_nm, temperature = 0.5, 0.4, 358.0
kT = constants.k * temperature / constants.e
gap_eV = gap_integral(U0) * t_eV
U_thermal = brentq(lambda U: gap_integral(U) * t_eV - kT, 0.5, 4.0)

V = 0.5
# the positive shift on these rings is mostly a finite-size term:
# 1/L extrapolation of the two values gives about -0.02 eV
shift_V = {}
for L in (6, 10):
    h = L // 2
    g = [2 * (ground_energy(L, ring(L), h, h - 1, U0, v)
              - ground_energy(L, ring(L), h, h, U0, v)) for v in (0.0, V)]
    shift_V[L] = g[1] - g[0]

t_perp = 0.1
chains = [(i + c, i + 1 + c, 1.0) for c in (0, 4) for i in range(3)]
rungs = [(i, i + 4, t_perp) for i in range(4)]
g = [2 * (ground_energy(8, b, 4, 3, U0) - ground_energy(8, b, 4, 4, U0))
     for b in (chains, chains + rungs)]
shift_perp = g[1] - g[0]

# 1 eV/nm per elementary charge = 10 MV/cm
field_scale = 10 * np.pi * (gap_eV / 2)**2 / (2 * t_eV * spacing_nm)
field_use = 1.0

print(f"inputs: t = {t_eV} eV, U = {U0 * t_eV} eV, a = {spacing_nm} nm")
terms = gap_terms(U0, 3)
print(f"K1(pi/2) = {k1(np.pi / 2):.6f}, K1(3pi/2) = {k1(1.5*np.pi):.6f}")
print("first three series terms at U=4t (t):",
      " ".join(f"{x:.6f}" for x in terms))
print(f"gap at U=4t from the integral = {gap_integral(U0):.6f} t")
print(f"gap at U=4t = {gap_eV:.4f} eV")
print(f"8-site ring, 8 electrons: Lieb-Wu E = {ba8[0]:.6f} t")
print(f"8-site ring, 6 electrons: Lieb-Wu E = {ba8[1]:.6f} t")
print(f"same from diagonalization = {ed8[0] + U0 * 2:.6f} t,"
      f" {ed8[1] + U0:.6f} t")
for L in (64, 128, 256):
    print(f"pair-removal gap, U=4t, L={L}: {pair_gap[4.0, L]:.6f} t")
print(f"pair-removal gap extrapolated, U=4t: {pair_limit[4.0]:.5f} t")
print(f"pair-removal gap extrapolated, U=2t: {pair_limit[2.0]:.5f} t")
for L in (126, 254):
    print(f"single-removal gap, U=4t, L={L}: {single_gap[L]:.5f} t")
print(f"single-removal gap extrapolated, U=4t: {single_limit:.4f} t")
print(f"hole at k = {k_hole:.4f} rad: ring cost {cost_ring:.4f} t,"
      f" formula {cost_formula:.4f} t")
print("U/t, gap (t), gap (eV), gap/lower bound:")
for U, x, r in zip(U_scan, gaps, ratios):
    print(f"  {U:.1f}  {x:.4e}  {x * t_eV:.4e}  {r:.4f}")
print(f"kT at {temperature:.0f} K = {kT:.5f} eV")
print(f"gap/(2kT) at U=4t = {gap_eV / (2 * kT):.2f}")
print(f"exp(-gap/2kT) at U=4t = {np.exp(-gap_eV / (2 * kT)):.2e}")
print(f"gap equals kT at U = {U_thermal:.3f} t = {U_thermal*t_eV:.3f} eV")
print(f"neighbour repulsion V = {V * t_eV:.3f} eV")
for L in (6, 10):
    print(f"gap shift by V, {L}-site ring (mostly finite-size) = {shift_V[L] * t_eV:+.4f} eV")
print(f"interchain hopping = {t_perp * t_eV:.3f} eV")
print(f"gap shift by it, two 4-site chains = {shift_perp*t_eV:+.4f} eV")
print(f"Landau-Zener test: integrated {lz_numeric:.4f},"
      f" formula {lz_formula:.4f}")
print(f"breakdown field scale (two-band) = {field_scale:.2f} MV/cm")
print(f"tunnelling factor at {field_use:.1f} MV/cm ="
      f" {np.exp(-field_scale / field_use):.2e}")
print("checks complete")
```

Printed output:

```
inputs: t = 0.5 eV, U = 2.0 eV, a = 0.4 nm
K1(pi/2) = 0.250752, K1(3pi/2) = 0.005576
first three series terms at U=4t (t): 1.277071 0.009466 0.000185
gap at U=4t from the integral = 1.286727 t
gap at U=4t = 0.6434 eV
8-site ring, 8 electrons: Lieb-Wu E = -4.603526 t
8-site ring, 6 electrons: Lieb-Wu E = -6.672196 t
same from diagonalization = -4.603526 t, -6.672196 t
pair-removal gap, U=4t, L=64: 1.309151 t
pair-removal gap, U=4t, L=128: 1.292666 t
pair-removal gap, U=4t, L=256: 1.288254 t
pair-removal gap extrapolated, U=4t: 1.28678 t
pair-removal gap extrapolated, U=2t: 0.17461 t
single-removal gap, U=4t, L=126: 1.31928 t
single-removal gap, U=4t, L=254: 1.30242 t
single-removal gap extrapolated, U=4t: 1.2858 t
hole at k = 1.6618 rad: ring cost 0.3287 t, formula 0.3287 t
U/t, gap (t), gap (eV), gap/lower bound:
  0.3  1.1383e-09  5.6915e-10  1.0176
  0.5  6.4624e-06  3.2312e-06  1.0291
  1.0  5.0267e-03  2.5134e-03  1.0571
  1.5  5.1266e-02  2.5633e-02  1.0840
  2.0  1.7278e-01  8.6389e-02  1.1102
  3.0  6.3139e-01  3.1570e-01  1.1625
  4.0  1.2867e+00  6.4336e-01  1.2154
  8.0  4.6795e+00  2.3398e+00  1.4250
kT at 358 K = 0.03085 eV
gap/(2kT) at U=4t = 10.43
exp(-gap/2kT) at U=4t = 2.96e-05
gap equals kT at U = 1.561 t = 0.780 eV
neighbour repulsion V = 0.250 eV
gap shift by V, 6-site ring (mostly finite-size) = +0.0794 eV
gap shift by V, 10-site ring (mostly finite-size) = +0.0395 eV
interchain hopping = 0.050 eV
gap shift by it, two 4-site chains = -0.0744 eV
Landau-Zener test: integrated 0.4676, formula 0.4559
breakdown field scale (two-band) = 8.13 MV/cm
tunnelling factor at 1.0 MV/cm = 2.95e-04
checks complete
```
